# Choosing the Patch Radius for Shallow Donor Levels from Small Supercells

## When the setting matters

A shallow donor in a semiconductor can bind its extra electron in an orbit several nanometres wide, while a self-consistent supercell may be only two or three nanometres across. Take a cubic cell of side $L=2.301$ nm with one donor. Its volume is 12.19 nm³, so the donor density is $8.2\times10^{19}$ cm⁻³. If the extra electron stays in the cell, it does not occupy an isolated level. It fills part of a band and screens the donor that should bind it. For a parabolic band of mass $0.25\,m_e$, the filling energy $(\hbar^2/2m^*)(3\pi^2n)^{2/3}$ at this density is about 0.28 eV, several times a shallow binding energy.

The remedy is to remove that electron, compute the impurity potential in the small charged cell, and transfer it to a much larger host lattice. Inside a sphere of radius $R$, the patch radius, the host receives the cell's potential. Outside, it receives a screened Coulomb tail. This guide derives how $R$ should be chosen and what must be done to the cell potential first.

## What the small cell contains

Energies are electron energies measured from the host band edge. The donor has charge $+1$, and

$$K=\frac{e^2}{4\pi\varepsilon_0\varepsilon},\qquad V_{\rm iso}(r)=-\frac{K}{r}+V_{\rm sr}(r),\qquad S=\int V_{\rm sr}\,d^3r .$$

Here $\varepsilon$ is the static dielectric constant, taken as isotropic, and $V_{\rm sr}$ is the short-range part. The cell potential $V_L$ is the impurity cell's potential minus that of the perfect host. It includes a uniform neutralising background and has zero mean. Screening is assumed linear, so potentials of separate donors add:

$$V_L(\mathbf r)=-K\phi_{\rm pt}(\mathbf r)+\sum_{\mathbf n}V_{\rm sr}(\mathbf r-\mathbf nL)-\frac{S}{L^3}.$$

The last term restores the zero mean, and $\phi_{\rm pt}$ is the zero-mean periodic potential of unit point charges:

$$\nabla^2\phi_{\rm pt}=-4\pi\Big[\sum_{\mathbf n}\delta(\mathbf r-\mathbf nL)-\frac1{L^3}\Big].$$

Near the donor, write $\phi_{\rm pt}=1/r+w$. The delta function at the origin is accounted for by $1/r$, leaving $\nabla^2w=4\pi/L^3$. Cubic symmetry allows only one quadratic term, $cr^2$. Since $\nabla^2r^2=6$, $c=2\pi/(3L^3)$. The constant term has the form $-\alpha/L$, where $\alpha$ is a pure number. Hence, where the neighbours' short-range parts are negligible,

$$V_L-V_{\rm iso}=\frac{K\alpha}{L}-\frac{S}{L^3}-\frac{2\pi K}{3L^3}r^2+\dots$$

The next term is a fourth-order cubic harmonic, whose average over a sphere is zero.

The constant and the curvature need different treatment. A constant can be removed by alignment at one place. The curvature comes from the background charge and cannot.

## Correcting the potential before patching

Let $\phi_L$ be the zero-mean periodic potential of unit Gaussian charges of width $\sigma$, and let

$$g(r)=\frac{\operatorname{erf}(r/\sqrt2\sigma)}r,\qquad u(r)=V_{\rm iso}(r)+Kg(r).$$

The Coulomb tails cancel in $u$, so it is short-ranged. By linearity,

$$V_L+K\phi_L=\sum_{\mathbf n}u(\mathbf r-\mathbf nL)-\frac{S_u}{L^3},\qquad S_u=\int u\,d^3r .$$

Far from every donor the sum vanishes and a constant remains. The cell corner, at $(L/2,L/2,L/2)$, is the farthest point from the donors, so the alignment constant is

$$C=(V_L+K\phi_L)_{\rm corner}=-\frac{S_u}{L^3}.$$

Subtracting $C$ leaves $u$ near the donor, and subtracting $Kg$ then restores $V_{\rm iso}$. The corrected patch is therefore

$$V_P=\begin{cases}V_L+K\phi_L-C-Kg(r),&r<R,\\-K/r,&r>R.\end{cases}$$

The value of $C$ depends on $\sigma$. From $u=V_{\rm sr}-K(1/r-g)$ and the substitution $r=\sqrt2\sigma x$,

$$\int\Big(\frac1r-g\Big)d^3r=4\pi\int_0^\infty r\,\operatorname{erfc}\!\Big(\frac r{\sqrt2\sigma}\Big)dr=8\pi\sigma^2\int_0^\infty x\,\operatorname{erfc}x\,dx=2\pi\sigma^2,$$

because the last integral is $1/4$. Thus $S_u=S-2\pi K\sigma^2$. This dependence cancels in $V_P$, provided the Gaussian is narrow enough for $g$ to equal $1/r$ at $L/2$.

The tail strength should come from the same cell. If $V_{\rm sr}$ has died out at the face centre $(L/2,0,0)$, then $V_L+K\phi_L$ is equal there and at the corner. Solving for $K$ gives

$$K=-\frac{V_L({\rm face})-V_L({\rm corner})}{\phi_L({\rm face})-\phi_L({\rm corner})}.$$

This choice prevents a mismatch between the cell's own screening and a dielectric constant taken from elsewhere.

## The large host and a model donor

The host is a simple cubic lattice of spacing $a$ with nearest-neighbour hopping $t$ and band

$$E(\mathbf k)=2t\sum_i(1-\cos k_ia)\simeq ta^2k^2 .$$

Matching this to $\hbar^2k^2/2m^*$ gives $t=\hbar^2/(2m^*a^2)$. The potential acts as a site energy. The ground state is even in each coordinate, so one octant of the box is sufficient.

The example uses rough parameters in the regime of a shallow donor in ZnO: $m^*=0.25\,m_e$, $\varepsilon=8.5$ and one site per formula unit of 0.0238 nm³. These give $a=0.2876$ nm, $t=1.842$ eV and $K=0.16941$ eV nm. The hydrogenic radius is $a_B=\hbar^2/(m^*K)=1.799$ nm, and the hydrogenic binding energy is

$$\frac K{2a_B}=\frac{0.16941}{2\times1.799}\ {\rm eV}=47.1\ {\rm meV}.$$

In place of a self-consistent calculation, a model dielectric function supplies the cell potential, so the isolated answer is known separately. With $K_0=\varepsilon K=1.440$ eV nm,

$$V(q)=-4\pi K_0e^{-q^2s^2/2}\left[\frac1{\varepsilon q^2}+\frac{1-1/\varepsilon}{q^2+k^2}\right],$$

where $k=15$ nm⁻¹ and $s=0.10$ nm. The first term is a smeared Coulomb potential and the second a smeared Yukawa potential. Expanding at small $q$ and removing $-4\pi K/q^2$ gives

$$S=2\pi Ks^2-\frac{4\pi K_0(1-1/\varepsilon)}{k^2}=0.0106-0.0710=-0.0603\ {\rm eV\,nm^3}.$$

For $\sigma=0.15$ nm, $S_u=-0.0603-0.0240=-0.0843$ eV nm³, so $C=0.0843/12.19$ eV $=6.9$ meV. The corner of the Fourier-built cell gives 6.915 meV. The cell also returns $\alpha=2.8373$ and $\varepsilon=8.49996$. At $R=1.122$ nm, the patched site potentials inside the sphere differ from the closed-form isolated potential by at most 0.63 µeV.

The eigenvalue solver was tested on a single attractive site of depth $U_0$. For a bound level at $-B$, the lattice equation is $(T+B)\psi=U_0\psi(0)\delta_0$, with $T$ the hopping Hamiltonian. Inverting $T+B$ and taking the component at the origin gives

$$\frac1{U_0}=\langle0|(T+B)^{-1}|0\rangle=\int_0^\infty e^{-B\tau}\left[e^{-2t\tau}I_0(2t\tau)\right]^3d\tau .$$

The integral follows from $(T+B)^{-1}=\int_0^\infty e^{-(T+B)\tau}d\tau$ and the separation of $T$ into three directions; $I_0$ is the modified Bessel function. For $B=t/2$ it gives $U_0=9.5005$ eV, and the solver finds the level at $-0.920948$ eV, equal to $-t/2$ to the digits printed.

With the isolated potential, the host level lies at $-54.07$ meV. The host's half-width is 13.81 nm, or 7.7 hydrogenic radii. Increasing the octant from $48^3$ to $60^3$ sites moves the level by 0.0003 meV, so the box is not the limiting approximation.

The small cell cannot give this level directly. Its lowest state lies at $-16.9$ meV at the zone centre and $619.8$ meV at the zone corner, with the zero-mean potential. That spread is more than ten times the binding energy.

## How the corrected patch converges

If $R$ is too small, the patch omits $V_{\rm sr}$ outside the sphere. The change in potential there is $-V_{\rm sr}$, so to first order

$$E(R)-E\simeq-\sum_{r>R}|\psi|^2V_{\rm sr}.$$

In this model $V_{\rm sr}$ is attractive at the sites outside the donor. Omitting it raises the potential, and by the variational principle the level can only rise. A short-range part that changes sign need not give convergence from one side.

For the same eight-site-wide cell, the levels are:

| $R$ (nm) | corrected level (meV) | corrected error (meV) | raw error (meV) |
|---:|---:|---:|---:|
| 0.144 | −51.925 | 2.148 | 4.707 |
| 0.345 | −53.644 | 0.430 | 1.408 |
| 0.460 | −54.011 | 0.063 | 0.446 |
| 0.547 | −54.053 | 0.020 | 0.305 |
| 0.748 | −54.073 | 0.000 | 0.700 |
| 1.122 | −54.074 | 0.000 | 3.378 |

Errors are relative to the isolated-donor level in the same host. At $R=0.460$ nm, the first-order law predicts 0.0634 meV against 0.0629 meV found. At the largest radius a residue of $-0.0004$ meV remains. It comes from the fitted $K$, which is about four parts in a million too large. An error $\delta K$ adds $-\delta K/r$ outside the sphere and $\delta K[\phi_L-g-\phi_L({\rm corner})]$ inside it; averaged over the donor density, these terms give $-0.00036$ meV to first order.

The sum can also be estimated in closed form. If $V_{\rm sr}\simeq-Ae^{-kr}/r$ outside $R$, replacing the density by its value at the donor and the lattice sum by an integral gives

$$\delta E\sim4\pi A|\psi(0)|^2\int_R^\infty re^{-kr}dr=4\pi A|\psi(0)|^2e^{-kR}\left(\frac Rk+\frac1{k^2}\right).$$

Here $A=K_0(1-1/\varepsilon)e^{k^2s^2/2}=3.91$ eV nm, and the host calculation gives $|\psi(0)|^2=0.1855$ nm⁻³. At $R=0.460$ nm the estimate is 0.32 meV, five times the actual error; for radii between 0.14 and 0.89 nm it exceeds the first-order lattice sum by factors of 3 to 12. It is useful for scale and for showing that the screening length $1/k$ sets how fast the error decays with $R$. In this estimate the orbit radius enters only through the prefactor $|\psi(0)|^2$, so a wider orbit does not call for a larger patch.

## Why the uncorrected patch has no plateau

Suppose instead that the raw cell potential is shifted by a constant to meet $-K/r$ on average over the sphere at $R$. Once $R$ lies beyond the short-range region, the expansion of $V_L$ gives, inside the sphere,

$$V_{\rm raw}-V_{\rm iso}\simeq\frac{2\pi K}{3L^3}(R^2-r^2).$$

This is positive: the raw patch makes the donor too shallow. At smaller $R$ the matching adds a second positive error, because the shift also contains $-V_{\rm sr}(R)$. The truncation error of the previous section is present as well. Among the radii in the table the total is smallest, 0.305 meV, at $R=0.547$ nm, but a minimum is not convergence.

The level error follows from an identity. Let $A$ and $B$ be eigenstates of Hamiltonians that share $T$ but have potentials $V_A$ and $V_B$. Taking $\langle A|H_B|B\rangle=E_B\langle A|B\rangle$ and subtracting $\langle A|H_A|B\rangle=E_A\langle A|B\rangle$ gives

$$E_B-E_A=\frac{\langle A|V_B-V_A|B\rangle}{\langle A|B\rangle}.$$

Two limits show how the error depends on cell size. For $R\ll a_B$, the density is nearly constant over the patch if the short-range potential is weak, and

$$\delta E\simeq|\psi(0)|^2\frac{2\pi K}{3L^3}\,4\pi\int_0^R(R^2-r^2)r^2dr=\frac{16\pi^2K|\psi(0)|^2R^5}{45L^3},$$

since the integral is $R^5(1/3-1/5)=2R^5/15$. At fixed $R$ the error falls as $L^{-3}$. If $R$ is tied to $L/2$, it grows as $L^2$.

For $R\gg a_B$, the whole orbit lies inside the patch. A hydrogenic ground state has $\langle r^2\rangle=3a_B^2$, so to first order

$$\delta E\simeq\frac{2\pi K}{3L^3}(R^2-3a_B^2)\longrightarrow\frac{\pi K}{6L}\quad(R=L/2,\ L\gg a_B).$$

The error then falls, but only as $1/L$. The growth with cell size therefore belongs to cells that are not large compared with the orbit.

Cells of 6, 8 and 10 sites per side, each patched 0.1 lattice spacing short of $L/2$, have raw errors of 2.42, 3.38 and 4.12 meV. These values, like the raw column of the table, use a matching constant averaged over a thin shell of grid points; an exact sphere average gives 2.45, 3.37 and 4.13 meV, a shift of up to 0.03 meV. The identity with the quadratic error potential gives 2.40, 3.31 and 4.09 meV. The growth is slower than $L^2$. That law assumes a nearly constant density over the patch, but these patch radii, 0.83 to 1.41 nm, are not small compared with 1.80 nm, and the short-range potential raises the density at the donor. The corrected errors are at most 0.03 meV in magnitude for the same cells.

## A flat curve can still be wrong

Convergence with $R$ tests the patch, not the tail strength. With $\varepsilon$ set 10% too high, the corrected procedure gives $-45.92$ meV at $R=0.748$ nm and $-46.37$ meV at $R=1.122$ nm. The level moves by 0.45 meV while its error is about 8 meV. The wrong strength $K'$ adds $-(K'-K)/r$ outside the sphere, but inside it adds only the bounded term $(K'-K)[\phi_L-g-\phi_L({\rm corner})]$, about $-2(K'-K)/L$ near the donor. The error is therefore smaller than the 9.9 meV obtained by weakening the whole Coulomb term by the same factor, and it shrinks as the cell grows: patched just short of $L/2$, cells of 16 and 32 sites per side give 5.4 and 3.2 meV.

The cell data reveal the fault. With a wrong strength $K'$, the face-to-corner difference of $V_L+K'\phi_L$ is $(K'-K)[\phi_L({\rm face})-\phi_L({\rm corner})]$, here $-4.7$ meV. If $K$ has been fitted to these two points, the difference vanishes by construction and proves nothing. A third distant point, such as an edge midpoint, must then be used, and its residual judged strictly. If the screening wavenumber in this cell is lowered to $k=6$ nm⁻¹, the short-range part reaches the face and the fitted $K$ is 5% too large, yet the edge midpoint differs from the corner by only 0.6 meV.

## Recommended use

These rules apply to an isotropic, single-valley band edge with linear static screening.

1. Compute the cell without the donor electron. In a polar crystal the ions must be allowed to relax; with fixed ions the cell shows only the high-frequency screening. Subtract the perfect-host potential, remove the image potential and align at the corner.
2. Check that $V_L+K\phi_L$ is constant over several distant points. If it is not, the short-range part reaches too far, the screening is anisotropic or $K$ is wrong. Enlarge the cell or change the tail before adjusting $R$.
3. Increase $R$ from the first neighbours towards $L/2$ and accept a plateau, not a minimum. In the example, $R=0.55$ nm leaves an error of 0.02 meV.
4. Repeat with another cell size and a larger host.

If the short-range attraction binds a state about as small as its own range, the level is deep. A single band edge and a potential computed without the bound electron are then no longer adequate.

## The model beside a real donor

Binding energies of a few tens of meV are the right rough scale for shallow donors in ZnO, but the value 54 meV belongs to this model and not to a particular dopant. It also depends on the host's lattice spacing, because the short-range potential is narrower than the spacing and is sampled at single sites. In the continuum limit, with the same mass and potential, the level is $-50.2$ meV, a shift of 3.9 meV. On the lattice, the smeared Yukawa term deepens the level by 7.1 meV from the value of $-47.0$ meV found with the smeared Coulomb term alone; in the continuum it does so by only 3.6 meV. Strengthening the Yukawa term by 10% deepens the lattice level by a further 1.35 meV, more than a tenth of 7.1 meV. This must be so: a ground-state energy is the minimum of functions linear in the strength, hence concave, and its slope steepens. A mass 10% heavier along one axis adds 2.4 meV of binding on the lattice; in the continuum the first-order shift is 1.7 meV. Static screening is a strained assumption here, because the rough phonon energy of 72 meV is comparable with the binding energy. The weak-coupling polaron scale, one sixth of the Fröhlich coupling 1.05 times the binding energy, is 9.5 meV. This far exceeds the patching error and is a scale, not a correction to add. At 300 K, with $10^{17}$ uncompensated donors per cm³, non-degenerate statistics and only the donor's ground level counted, 73% would be ionised. The estimate $n^{1/3}a_B=0.25$ puts donor overlap near $2.7\times10^{18}$ cm⁻³; towards that density an isolated level ceases to be the right description. The numerical output below gives the remaining values.

## Table of computed values

```
electron mass 0.25 m_e; dielectric constant 8.5
site volume 0.0238 nm^3; lattice spacing 0.2876 nm
screening wavenumber 15.0 1/nm; ion smearing 0.1 nm
hopping t 1.8419 eV; K 0.16941 eV nm
hydrogenic radius 1.799 nm; binding 47.08 meV
one-site well: depth 9.5005 eV, level -0.920948 eV
  level from Green-function integral -0.920948 eV
host octant 48^3 sites, half-width 13.81 nm
Coulomb-only lattice level -47.002 meV
isolated-donor reference level -54.074 meV
level change in 60^3 octant -0.0003 meV
density at donor 0.1855 1/nm^3; hydrogenic 0.0547 1/nm^3
donor-site potential -3.646 eV
small cell 8^3 sites, side L 2.3012 nm
image constant alpha 2.83730; K*alpha/L 208.88 meV
dielectric constant read from cell 8.49996
alignment C: sigma 0.15 nm 6.915 meV, sigma 0.12 nm 6.207 meV
C from integral formula, sigma 0.15 nm 6.915 meV
largest patched-potential error, r<R 0.627 ueV
small-cell level: zone centre -16.9 meV, zone corner 619.8 meV
R/a   R(nm)   corrected E, error (meV)   raw E, error (meV)
0.5  0.1438   -51.9252   2.1484   -49.3664   4.7072
1.2  0.3452   -53.6439   0.4297   -52.6653   1.4083
1.6  0.4602   -54.0107   0.0629   -53.6276   0.4460
1.9  0.5465   -54.0534   0.0202   -53.7688   0.3049
2.1  0.6041   -54.0615   0.0121   -53.7410   0.3326
2.6  0.7479   -54.0734   0.0002   -53.3734   0.7002
3.1  0.8917   -54.0738  -0.0002   -52.6804   1.3932
3.9  1.1218   -54.0740  -0.0004   -50.6960   3.3776
truncation law at R/a=1.6: 0.0634 meV
sites/side  L(nm)  R(nm)  corrected, raw, raw-law errors (meV)
 6  1.726  0.834   -0.0293   2.4154   2.4028
 8  2.301  1.122   -0.0004   3.3776   3.3090
10  2.876  1.409   -0.0000   4.1214   4.0908
dielectric constant 10% high: level -45.923 meV at R/a=2.6, -46.374 meV at 3.9
face-corner residual: fitted 0.000000 meV, 10% high -4.725 meV
mass 10% heavier on one axis: shift -2.396 meV
short-range potential 10% stronger: shift -1.352 meV
rough high-frequency constant 3.7, phonon 72 meV
Frohlich coupling 1.049; polaron scale coupling/6 * binding 9.45 meV
kT at 300 K 25.85 meV; band density 3.137e+18 cm^-3
ionised fraction at 1e+17 cm^-3: 0.727
donor-overlap (Mott) density scale 2.68e+18 cm^-3
```
